**Heat current through a harmonic chain against end friction**

The program tests the result \(J=(k_B\Delta T/2)\,\gamma\omega_0^2/(\omega_0^2+\gamma^2)\) for a free-ended chain of equal atoms with Langevin baths on its two end atoms. Here \(\gamma\) is the friction rate, \(\omega_0=\sqrt{k/m}\) is set by the spring \(k\) and mass \(m\), and \(\Delta T\) is the difference of the bath temperatures. It asserts that the closed-form covariance and current agree with numerical Lyapunov solutions for 2, 3, 7 and 20 atoms at five frictions. It also asserts agreement with a Green-function integral, a direct Langevin simulation, a linear solve for wave reflection at a damped end, and a recursion and sum rule for the end atom's mobility. The output places the peak at \(\gamma=\omega_0\) for free ends and at \(0.866\,\omega_0\) for 20 atoms whose ends are tied to rigid walls by springs of the same \(k\). For a row with the mass of tin and a rough spring of 30 N/m, between baths at 330 K and 270 K, the peak current is 2.55 nW. The program also sizes anharmonic, quantum and electronic effects, of which the electronic one is the largest. Its figure for transverse motion is only an illustration: it assumes a sideways stiffness of \(k/4\), and the tension needed for that would break the bonds of a free-standing tin row.

## Program and output

```python
# Result under test: a free-ended harmonic chain of N equal atoms, with Langevin
# baths on its two end atoms, carries the heat current
#     J = (kB*dT/2) * gamma*w0^2 / (w0^2 + gamma^2)      for every N >= 2,
# so J peaks at gamma = w0.
# gamma: friction rate of an end atom; w0 = sqrt(k/m); k: spring; m: mass;
# dT: bath temperature difference; g = gamma/w0: reduced friction.
# Reduced units: m = k = 1, mean bath temperature = 1 (kB = 1).
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_continuous_lyapunov
from scipy.optimize import minimize_scalar
from pyscf.data import elements

T_HOT, T_COLD = 330.0, 270.0                  # K
T_MEAN, DT_BATH = (T_HOT + T_COLD) / 2, T_HOT - T_COLD
HOT, COLD = T_HOT / T_MEAN, T_COLD / T_MEAN
DIFF = HOT - COLD


def current_formula(g):
    """Current divided by kB*dT*w0."""
    return g / (2 * (1 + g * g))


def bond_matrix(n):
    return np.eye(n, k=1)[:n - 1] - np.eye(n)[:n - 1]


def free_chain_covariance(n, g):
    """Steady covariance of (bond stretches, velocities)."""
    b = bond_matrix(n)
    ends = np.zeros(n)
    ends[[0, -1]] = 1
    drift = np.block([[np.zeros((n - 1, n - 1)), b], [-b.T, -g * np.diag(ends)]])
    assert np.linalg.eigvals(drift).real.max() < 0
    noise = np.zeros(2 * n - 1)
    noise[n - 1], noise[-1] = 2 * g * HOT, 2 * g * COLD
    return solve_continuous_lyapunov(drift, -np.diag(noise))


def free_current(n, g):
    cov = free_chain_covariance(n, g)
    return g * (HOT - cov[n - 1, n - 1]) / DIFF


def walled_current(n, g):
    """Same chain with both end atoms also tied to rigid walls."""
    stiff = 2 * np.eye(n) - np.eye(n, k=1) - np.eye(n, k=-1)
    ends = np.zeros(n)
    ends[[0, -1]] = 1
    drift = np.block([[np.zeros((n, n)), np.eye(n)], [-stiff, -g * np.diag(ends)]])
    noise = np.zeros(2 * n)
    noise[n], noise[-1] = 2 * g * HOT, 2 * g * COLD
    cov = solve_continuous_lyapunov(drift, -np.diag(noise))
    return g * (HOT - cov[n, n]) / DIFF


# Whole covariance and current against the closed forms
for n in (2, 3, 7, 20):
    for g in (0.05, 0.5, 1.0, 4.0, 30.0):
        cov = free_chain_covariance(n, g)
        beta = -DIFF * current_formula(g)
        expected = np.eye(2 * n - 1)
        expected[n - 1, n - 1] -= g * beta
        expected[-1, -1] += g * beta
        for i in range(n - 1):
            for j in (n - 1 + i, n + i):
                expected[i, j] = expected[j, i] = beta
        assert np.allclose(cov, expected, atol=1e-7)
        assert abs(free_current(n, g) - current_formula(g)) < 1e-6

# Weak and strong limits, and the position of the peak
assert abs(free_current(10, 0.01) / (0.01 / 2) - 1) < 1e-3
assert abs(free_current(10, 100.0) / (1 / 200.0) - 1) < 1e-3
peak = minimize_scalar(lambda s: -free_current(20, np.exp(s)),
                       bounds=(-3, 3), method="bounded")
g_peak = np.exp(peak.x)
assert abs(g_peak - 1) < 1e-3 and abs(-peak.fun - 0.25) < 1e-6
half_low, half_high = 2 - np.sqrt(3), 2 + np.sqrt(3)
for g in (half_low, half_high):
    assert abs(free_current(20, g) / -peak.fun - 0.5) < 1e-5
wall_peak = minimize_scalar(lambda s: -walled_current(20, np.exp(s)),
                            bounds=(-3, 3), method="bounded")
g_wall, j_wall = np.exp(wall_peak.x), -wall_peak.fun
assert walled_current(20, 0.02) < 0.2 * j_wall
assert walled_current(20, 50.0) < 0.2 * j_wall


# Green-function transmission, evanescent frequencies included
def transmission(omega, n, g):
    b = bond_matrix(n)
    dyn = np.repeat((b.T @ b)[None].astype(complex), len(omega), axis=0)
    idx = np.arange(n)
    dyn[:, idx, idx] -= omega[:, None] ** 2
    dyn[:, 0, 0] -= 1j * g * omega
    dyn[:, -1, -1] -= 1j * g * omega
    source = np.zeros((len(omega), n, 1), complex)
    source[:, -1, 0] = 1
    green = np.linalg.solve(dyn, source)[:, 0, 0]
    return 4 * (g * omega) ** 2 * abs(green) ** 2


N_SHORT = 10
step = 5.0 / 20000
omega_grid = (np.arange(20000) + 0.5) * step
for g in (1.0, 3.0):
    total = transmission(omega_grid, N_SHORT, g).sum() * step / (2 * np.pi)
    assert abs(total / current_formula(g) - 1) < 1e-3


# One wave of unit amplitude meeting one damped end of a half-infinite chain
def meet_end(omega, g, n=6):
    q = 2 * np.arcsin(omega / 2)
    mat = np.zeros((n + 1, n + 1), complex)   # unknowns: x_1..x_n, reflection
    rhs = np.zeros(n + 1, complex)
    for j in range(n - 1):
        mat[j, j] = (1 if j == 0 else 2) - omega ** 2
        mat[j, j + 1] = -1
        if j > 0:
            mat[j, j - 1] = -1
    mat[0, 0] -= 1j * g * omega
    for row, site in ((n - 1, n - 1), (n, n)):
        mat[row, site - 1] = 1
        mat[row, n] = -np.exp(1j * q * site)
        rhs[row] = np.exp(-1j * q * site)
    sol = np.linalg.solve(mat, rhs)
    return 1 - abs(sol[n]) ** 2, abs(sol[0]) ** 2


nodes, weights = np.polynomial.legendre.leggauss(40)
theta = (nodes + 1) * np.pi / 4
for g in (0.1, 1.0, 10.0):
    bounce_sum = 0.0
    for angle, weight in zip(theta, weights * np.pi / 4):
        c = np.cos(angle)
        absorbed, end_motion = meet_end(2 * np.sin(angle), g)
        denom = 1 + g * g + 2 * g * c
        assert abs(absorbed - 4 * g * c / denom) < 1e-8
        assert abs(end_motion - 4 * c * c / denom) < 1e-8
        bounce_sum += weight * 2 * c * absorbed / (2 - absorbed) / (2 * np.pi)
    assert abs(bounce_sum / free_current(8, g) - 1) < 1e-6


# Mobility of the end atom of a half-infinite chain
def mobility(z, g):
    return 1 / (g + np.sqrt(1 - z * z / 4) - 0.5j * z)


for g in (0.3, 5.0):
    for z in (0.7 + 0.02j, 1.8 + 0.02j, 2.5 + 0.02j):
        surface = 0j
        for _ in range(4000):
            surface = 1 / (2 - z * z - surface)
        direct = -1j * z / (1 - z * z - 1j * g * z - surface)
        assert abs(direct - mobility(z, g)) < 1e-8


def band_share(g):
    """End-atom kinetic energy shares in and out of band (half-infinite, equilibrium)."""
    def spectrum(w):
        return 2 / np.pi * mobility(w + 1e-12j, g).real
    inside = quad(spectrum, 0, 2, limit=200)[0]
    outside = quad(spectrum, 2, 50, limit=200)[0]
    outside += quad(spectrum, 50, np.inf, limit=200)[0]
    return inside, outside


for g in (0.3, 1.0, 10.0, 100.0):
    assert abs(sum(band_share(g)) - 1) < 1e-5
assert abs(band_share(100.0)[0] / (4 / (np.pi * 100)) - 1) < 0.02


# Direct Langevin simulation; bond force r*(1 - 1.5*a*r + 7/6*a^2*r^2)
def simulate(a, g=1.0, n=N_SHORT, copies=4000, dt=0.1, steps=6000, burn=600):
    rng = np.random.default_rng(7)
    h = dt / 2
    r = rng.standard_normal((n - 1, copies))
    v = rng.standard_normal((n, copies))
    keep = np.exp(-g * dt)
    kick_hot = np.sqrt((1 - keep ** 2) * HOT)
    kick_cold = np.sqrt((1 - keep ** 2) * COLD)

    def force(x):
        if a == 0:
            return x.copy()
        return x * (1 + x * (-1.5 * a + 7 / 6 * a * a * x))

    f = force(r)
    flow, samples = np.zeros(copies), 0
    for count in range(steps):
        v[:-1] += h * f
        v[1:] -= h * f
        r += h * (v[1:] - v[:-1])
        xi = rng.standard_normal((2, copies))
        v[0] = keep * v[0] + kick_hot * xi[0]
        v[-1] = keep * v[-1] + kick_cold * xi[1]
        r += h * (v[1:] - v[:-1])
        f = force(r)
        v[:-1] += h * f
        v[1:] -= h * f
        if count >= burn and count % 4 == 0:
            flow -= 0.5 * (f * (v[1:] + v[:-1])).mean(axis=0)
            samples += 1
    flow /= samples * DIFF
    return flow.mean(), flow.std(ddof=1) / np.sqrt(copies)


# Tin row: mass of tin, rough spring and rough anharmonic parameter
mass = elements.MASSES[elements.ELEMENTS.index("Sn")] * const.atomic_mass
spring = 30.0                                 # N/m
morse = 15e9                                  # 1/m
w0 = np.sqrt(spring / mass)
unit_power = const.k * DT_BATH * w0
stretch = np.sqrt(const.k * T_MEAN / spring)

md_harm, se_harm = simulate(0.0)
# 1 % allowance: finite time step, of order (2*w0*dt)^2/4
assert abs(md_harm - 0.25) < 4 * se_harm + 0.01 * 0.25
md_anh, se_anh = simulate(morse * stretch)

trans = transmission(omega_grid, N_SHORT, 1.0)
energy = const.hbar * omega_grid * w0
planck = energy / np.expm1(energy / (const.k * T_HOT))
planck -= energy / np.expm1(energy / (const.k * T_COLD))
quantum_ratio = (trans * planck).sum() / (trans.sum() * const.k * DT_BATH)
assert 0 < quantum_ratio < 1

j_peak = unit_power * free_current(20, 1.0)
soft = 0.25                                   # transverse / axial stiffness, illustrative
w_soft = w0 * np.sqrt(soft)
j_trans = 2 * const.k * DT_BATH * w_soft * free_current(20, w0 / w_soft)
g_electron = 2 * np.pi ** 2 * const.k ** 2 * T_MEAN / (3 * const.h)

print(f"bath temperatures: {T_HOT:.0f} and {T_COLD:.0f} K")
print(f"tin atomic mass: {mass / const.atomic_mass:.2f} u")
print(f"tin atomic mass: {mass:.4e} kg")
print(f"spring constant (rough): {spring:.0f} N/m")
print(f"w0: {w0 * 1e-12:.3f} 1/ps")
print(f"top frequency 2*w0/(2 pi): {w0 / np.pi * 1e-12:.3f} THz")
print("rows: 20 atoms; absorption (low-frequency limit) and in-band share: half-infinite chain")
for rate in (0.1, 1.0, w0 * 1e-12, 100.0, 1000.0):
    g = rate * 1e12 / w0
    end_temp = T_MEAN * free_chain_covariance(20, g)[19, 19]
    power = unit_power * free_current(20, g) * 1e9
    gross = rate * 1e12 * const.k * T_HOT * 1e9
    print(f"friction {rate:.4g} 1/ps: gamma/w0 = {g:.4g}")
    print(f"  current {power:.4g} nW, hot-end noise input {gross:.4g} nW")
    print(f"  hot end atom {end_temp:.3f} K")
    print(f"  absorption {meet_end(1e-3, g)[0]:.4f}, "
          f"in-band share {band_share(g)[0]:.4f}")
print(f"numerical peak, free ends: gamma/w0 = {g_peak:.4f}")
print(f"peak current: {j_peak * 1e9:.4f} nW")
print(f"peak conductance: {j_peak / DT_BATH * 1e12:.2f} pW/K")
print(f"half-peak frictions: {half_low * w0 * 1e-12:.2f} and "
      f"{half_high * w0 * 1e-12:.2f} 1/ps")
print(f"walled chain, 20 atoms: peak gamma/w0 = {g_wall:.4f}")
print(f"walled peak / free peak current: {j_wall / 0.25:.4f}")
print(f"simulation (10 atoms, gamma = w0), J/(kB dT w0):")
print(f"  harmonic {md_harm:.4f} +- {se_harm:.4f} (standard error)")
print(f"  anharmonic {md_anh:.4f} +- {se_anh:.4f} (standard error)")
print(f"Morse-type parameter (rough): {morse * 1e-9:.0f} 1/nm")
print(f"rms thermal bond stretch (harmonic): {stretch * 1e9:.4f} nm")
print(f"anharmonic / harmonic current: {md_anh / md_harm:.3f}")
print(f"quantum / classical current: {quantum_ratio:.4f}")
print(f"transverse / axial stiffness (illustrative): {soft:.2f}")
print(f"two transverse branches of that stiffness would add: {j_trans * 1e9:.3f} nW")
print(f"one electron channel (both spins): {g_electron * DT_BATH * 1e9:.2f} nW")
print(f"electron channel / lattice peak: {g_electron * DT_BATH / j_peak:.1f}")
print("success")
```

Output:

```
bath temperatures: 330 and 270 K
tin atomic mass: 118.71 u
tin atomic mass: 1.9712e-25 kg
spring constant (rough): 30 N/m
w0: 12.337 1/ps
top frequency 2*w0/(2 pi): 3.927 THz
rows: 20 atoms; absorption (low-frequency limit) and in-band share: half-infinite chain
friction 0.1 1/ps: gamma/w0 = 0.008106
  current 0.04142 nW, hot-end noise input 0.4556 nW
  hot end atom 300.002 K
  absorption 0.0319, in-band share 0.9966
friction 1 1/ps: gamma/w0 = 0.08106
  current 0.4115 nW, hot-end noise input 4.556 nW
  hot end atom 300.196 K
  absorption 0.2774, in-band share 0.9656
friction 12.34 1/ps: gamma/w0 = 1
  current 2.555 nW, hot-end noise input 56.21 nW
  hot end atom 315.000 K
  absorption 1.0000, in-band share 0.6366
friction 100 1/ps: gamma/w0 = 8.106
  current 0.6209 nW, hot-end noise input 455.6 nW
  hot end atom 329.550 K
  absorption 0.3910, in-band share 0.1426
friction 1000 1/ps: gamma/w0 = 81.06
  current 0.06303 nW, hot-end noise input 4556 nW
  hot end atom 329.995 K
  absorption 0.0482, in-band share 0.0156
numerical peak, free ends: gamma/w0 = 1.0000
peak current: 2.5549 nW
peak conductance: 42.58 pW/K
half-peak frictions: 3.31 and 46.04 1/ps
walled chain, 20 atoms: peak gamma/w0 = 0.8660
walled peak / free peak current: 0.7698
simulation (10 atoms, gamma = w0), J/(kB dT w0):
  harmonic 0.2490 +- 0.0024 (standard error)
  anharmonic 0.2407 +- 0.0024 (standard error)
Morse-type parameter (rough): 15 1/nm
rms thermal bond stretch (harmonic): 0.0118 nm
anharmonic / harmonic current: 0.967
quantum / classical current: 0.9918
transverse / axial stiffness (illustrative): 0.25
two transverse branches of that stiffness would add: 2.044 nW
one electron channel (both spins): 34.07 nW
electron channel / lattice peak: 13.3
success
```
